# Intermediate-band solar cell limit at full concentration: test program

```python
# Result under test: an ideal intermediate-band solar cell with gaps
# 0.71 eV (L) and 1.24 eV (H), total 1.95 eV, non-overlapping absorption,
# 6000 K black-body light at full concentration and a 300 K cell,
# converts about 63 percent of the incident power, near the best gaps.
# Symbols: mu = quasi-Fermi splitting of a transition (eV), V = voltage,
# L: intermediate to conduction band, H: valence to intermediate band,
# C: valence to conduction band. Photon fluxes are per m2 and s.
import math
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import spence

KB = sc.k / sc.e
PREF = 2 * math.pi * sc.e**3 / (sc.h**3 * sc.c**2)
INF = math.inf
TS, TC = 6000.0, 300.0
ORDERS = np.arange(1.0, 101.0)
CUBES = ORDERS**3


def flux_above(a, mu, T):
    """Photon flux above energy a from the polylogarithm formula."""
    kt = KB * T
    z = math.exp((mu - a) / kt)
    li1 = -math.log1p(-z)
    li2 = float(spence(1 - z))
    li3 = float(np.sum(z**ORDERS / CUBES))
    return PREF * kt * (a * a * li1 + 2 * a * kt * li2 + 2 * kt * kt * li3)


def band_flux(a, b, mu, T):
    upper = 0.0 if b == INF else flux_above(b, mu, T)
    return flux_above(a, mu, T) - upper


def integral(weight, a, b, mu, T):
    """Direct quadrature of weight(E, x), x = (E - mu)/kT."""
    kt = KB * T
    top = min(b, a + 60 * kt)
    return quad(lambda E: weight(E, (E - mu) / kt), a, top,
                limit=200, epsabs=1e-13, epsrel=1e-9)[0]


def flux_direct(a, b, mu, T):
    return PREF * integral(lambda E, x: E * E / math.expm1(x), a, b, mu, T)


def energy_flux(a, b, mu, T):
    return PREF * sc.e * integral(
        lambda E, x: E**3 / math.expm1(x), a, b, mu, T)


def entropy_flux(a, b, mu, T):
    def weight(E, x):
        n = 1 / math.expm1(x)
        return E * E * ((1 + n) * math.log1p(n) - n * math.log(n))
    return PREF * sc.k * integral(weight, a, b, mu, T)


def branch(a, b, ts=TS, tc=TC, f=1.0, y=1.0):
    """Net rate of one transition; f = sun's share of the hemisphere,
    y = external radiative efficiency."""
    dark = band_flux(a, b, 0.0, tc)
    light = f * (band_flux(a, b, 0.0, ts) - dark)
    return lambda mu: light - (band_flux(a, b, mu, tc) - dark) / y


def series_match(first, second, e1, e2, V):
    """Share V between two transitions so that their rates agree.
    If the root is closer to an edge than 1e-12 eV, the edge is used and
    the rate of the other transition is the common one."""
    lo, hi = V - e2 + 1e-12, e1 - 1e-12

    def mismatch(m):
        return first(m) - second(V - m)
    if mismatch(lo) <= 0:
        m = lo
    elif mismatch(hi) >= 0:
        m = hi
    else:
        m = brentq(mismatch, lo, hi, xtol=1e-13)
    return m, min(first(m), second(V - m))


def best_point(rate, gap, tol=1e-7):
    r = minimize_scalar(lambda V: -V * rate(V) / 1e26, method="bounded",
                        bounds=(0.2 * gap, gap - 1e-6),
                        options={"xatol": tol})
    return r.x, rate(r.x)


def efficiency(V, rate, ts=TS, f=1.0):
    return V * rate * sc.e / (f * sc.sigma * ts**4)


def ib_cell(low, high, share=0.0, tol=1e-7, **opt):
    """Best V, total rate, mu_L and efficiency of the cell."""
    gap = low + high
    rL = branch(low, high, **opt)
    rH = branch(high, gap, **opt)
    rC = branch(gap, INF, **opt)
    if share:
        def first(m):
            return rL(m) + share * rH(m)

        def second(m):
            return (1 - share) * rH(m)
    else:
        first, second = rL, rH

    def total(V):
        return rC(V) + series_match(first, second, low, high, V)[1]
    V, rate = best_point(total, gap, tol)
    mu = series_match(first, second, low, high, V)[0]
    eta = efficiency(V, rate, opt.get("ts", TS), opt.get("f", 1.0))
    return V, rate, mu, eta


def one_band(a, b=INF):
    V, rate = best_point(branch(a, b), a)
    return efficiency(V, rate)


def tandem(low, high):
    first, second = branch(low, high), branch(high, INF)
    V, rate = best_point(
        lambda V: series_match(first, second, low, high, V)[1],
        low + high, 1e-5)
    return efficiency(V, rate)


# --- flux formula against its defining integral
for a, b, mu, T in [(0.71, 1.24, 0, TS), (1.95, INF, 0, TS),
                    (0.71, 1.24, 0.69, TC), (1.95, INF, 1.85, TC)]:
    assert abs(band_flux(a, b, mu, T) / flux_direct(a, b, mu, T) - 1) < 1e-6

# --- the worked cell
EL, EH = 0.71, 1.24
EG = EL + EH
V, rate, muL, eta = ib_cell(EL, EH)
muH = V - muL
bands = [("L", EL, EH, muL, EL), ("H", EH, EG, muH, EH),
         ("C", EG, INF, V, EG)]
net = [branch(a, b)(mu) for _, a, b, mu, _ in bands]
assert abs(net[0] / net[1] - 1) < 1e-6
assert abs(eta - 0.63) < 0.006

# --- exhaustive search over both splittings, all fluxes by quadrature
step = 0.0005
tabL = np.arange(0.45, EL - step / 2, step)
tabH = np.arange(0.95, EH - step / 2, step)
sun = [flux_direct(a, b, 0, TS) for _, a, b, _, _ in bands]
IL = np.array([sun[0] - flux_direct(EL, EH, m, TC) for m in tabL])
IH = np.array([sun[1] - flux_direct(EH, EG, m, TC) for m in tabH])
sums = tabL[0] + tabH[0] + step * np.arange(len(tabL) + len(tabH) - 1)
IC = np.array([sun[2] - flux_direct(EG, INF, m, TC) for m in sums])
idx = np.add.outer(np.arange(len(tabL)), np.arange(len(tabH)))
power = sums[idx] * (IC[idx] + np.minimum.outer(IL, IH))
eta_table = efficiency(1.0, power.max())
# the table's finite step can only lower its maximum, by about 0.1 percent
assert -1e-6 < eta - eta_table < 2e-3

# --- maximum-power condition with independently integrated conductances
g = [PREF / (KB * TC) * integral(
    lambda E, x: E * E / (4 * math.sinh(x / 2)**2), a, b, mu, TC)
    for _, a, b, mu, _ in bands]
g_total = g[2] + g[0] * g[1] / (g[0] + g[1])
assert abs(V * g_total / rate - 1) < 2e-3

# --- energy and entropy budgets
P_in = sc.sigma * TS**4
P_out = V * rate * sc.e
passed = energy_flux(0, EL, 0, TS)
absorbed = energy_flux(EL, INF, 0, TS)
emitted = sum(energy_flux(a, b, mu, TC) for _, a, b, mu, _ in bands)
edge_work = sc.e * sum(e * n for (_, _, _, _, e), n in zip(bands, net))
thermal = absorbed - emitted - edge_work
edge_loss = sc.e * sum((e - mu) * n
                       for (_, _, _, mu, e), n in zip(bands, net))
closure = (passed + emitted + thermal + edge_loss + P_out) / P_in
assert abs(closure - 1) < 1e-5
heat = absorbed - emitted - P_out
S_gen = (heat / TC - entropy_flux(EL, INF, 0, TS)
         + sum(entropy_flux(a, b, mu, TC) for _, a, b, mu, _ in bands))
assert heat > 0 and S_gen > 0

# --- best gaps: coarse grid, then two local searches
grid = [(ib_cell(a, b, tol=1e-4)[3], a, b)
        for a in np.arange(0.3, 1.25, 0.15)
        for b in np.arange(0.65, 2.0, 0.2) if b > a + 0.02]
grid_best = max(grid)


def gap_objective(p):
    if p[0] < 0.1 or p[1] < p[0] + 0.01 or p[1] > 3:
        return 0.0
    return -ib_cell(p[0], p[1], tol=1e-5)[3]


nm = {"xatol": 1e-3, "fatol": 1e-7}
found = [minimize(gap_objective, s, method="Nelder-Mead", options=nm)
         for s in [(0.5, 1.0), (0.95, 1.6)]]
assert abs(found[0].fun - found[1].fun) < 1e-5
opt = min(found, key=lambda r: r.fun)
assert -opt.fun >= grid_best[0] - 1e-6
assert abs(opt.x[0] - EL) < 0.04 and abs(opt.x[1] - EH) < 0.04
assert 0 <= -opt.fun - eta + 1e-6 < 1e-3

# --- rival converters
r1 = minimize_scalar(lambda e: -one_band(e), bounds=(0.6, 2.0),
                     method="bounded", options={"xatol": 1e-4})
r2 = minimize(lambda p: -tandem(*p) if 0.2 < p[0] < p[1] - 0.01 else 0.0,
              (0.75, 1.5), method="Nelder-Mead", options=nm)
free = sum(one_band(a, b) for _, a, b, _, _ in bands)
host = one_band(EG)
assert -r1.fun < -r2.fun < eta < free and host < eta

# --- effects left out of the ideal model
R_SUN = 6.957e8
f_one = (R_SUN / sc.au)**2
k_suns = ib_cell(EL, EH, f=1000 * f_one)
one_sun = ib_cell(EL, EH, f=f_one)
leaky = ib_cell(EL, EH, y=0.01)
hot = ib_cell(EL, EH, tc=350.0)
overlap = ib_cell(EL, EH, share=0.1)
znte = ib_cell(0.5, 1.75)
for case in (k_suns, one_sun, leaky, hot, overlap):
    assert case[3] < eta
J = rate * sc.e * 1e-4
J_k = k_suns[1] * sc.e * 1e-4
R_SERIES = 5e-3
bleach = []
for e, mu in ((EL, muL), (EH, muH)):
    d = (e - mu) / (KB * TC)
    # half-filled band: occupations of the two levels from Fermi functions
    direct = (0.5 - 1 / (math.exp(d) + 1)) / 0.5
    assert abs(direct - math.tanh(d / 2)) < 1e-12
    bleach.append(direct)

print(f"source, cell temperature: {TS:.0f}, {TC:.0f} K")
print(f"kT of source, cell: {KB*TS:.4f}, {KB*TC:.5f} eV")
print(f"gaps L, H, total: {EL:.2f}, {EH:.2f}, {EG:.2f} eV")
print(f"incident power: {P_in*1e-4:.1f} W/cm2")
for (name, a, b, mu, e), n in zip(bands, net):
    s = band_flux(a, b, 0, TS) * sc.e * 1e-4
    r = band_flux(a, b, mu, TC) * sc.e * 1e-4
    print(f"{name}: absorbed {s:.1f}, emitted {r:.1f}, "
          f"net {n*sc.e*1e-4:.1f} A/cm2")
print(f"mu_L, mu_H: {muL:.4f}, {muH:.4f} eV")
print(f"best voltage: {V:.4f} V")
print(f"current density: {J:.1f} A/cm2")
print(f"output power: {P_out*1e-4:.1f} W/cm2")
print(f"EFFICIENCY: {100*eta:.2f} %")
print(f"efficiency by table search: {100*eta_table:.2f} %")
print(f"V*conductance/current at optimum: {V*g_total/rate:.5f}")
print(f"budget, transmitted: {100*passed/P_in:.2f} %")
print(f"budget, emitted: {100*emitted/P_in:.2f} %")
print(f"budget, thermalization: {100*thermal/P_in:.2f} %")
print(f"budget, edge minus mu: {100*edge_loss/P_in:.2f} %")
print(f"budget, sum with output: {100*closure:.3f} %")
print(f"heat to remove: {heat*1e-4:.1f} W/cm2")
print(f"entropy production: {S_gen*1e-4:.3f} W/(K cm2)")
print(f"coarse-grid best: {100*grid_best[0]:.2f} % at "
      f"{grid_best[1]:.2f}, {grid_best[2]:.2f} eV")
print(f"best gaps L, H: {opt.x[0]:.3f}, {opt.x[1]:.3f} eV")
print(f"efficiency at best gaps: {-100*opt.fun:.2f} %")
print(f"gaps 0.61, 1.24 eV: {100*ib_cell(0.61, 1.24)[3]:.2f} %")
print(f"gaps 0.71, 1.34 eV: {100*ib_cell(0.71, 1.34)[3]:.2f} %")
print(f"single gap {EG:.2f} eV: {100*host:.2f} %")
print(f"best single gap: {-100*r1.fun:.2f} % at {r1.x:.2f} eV")
print(f"best series tandem: {-100*r2.fun:.2f} % at "
      f"{r2.x[0]:.2f}, {r2.x[1]:.2f} eV")
print(f"same three bands wired independently: {100*free:.2f} %")
print(f"full concentration: {1/f_one:.0f} suns")
print(f"at 1000 suns: {100*k_suns[3]:.2f} %, {k_suns[0]:.3f} V, "
      f"{J_k:.1f} A/cm2")
print(f"at 1 sun: {100*one_sun[3]:.2f} %, {one_sun[0]:.3f} V")
print(f"radiative efficiency 1 %: {100*leaky[3]:.2f} %")
print(f"cell at 350 K, same gaps: {100*hot[3]:.2f} %")
print(f"10 % of H photons taken by L: {100*overlap[3]:.2f} %")
print(f"series resistance assumed: {1000*R_SERIES:.1f} mohm cm2")
print(f"its drop at full concentration: {J*R_SERIES:.2f} V")
print(f"its drop at 1000 suns: {J_k*R_SERIES:.3f} V")
print(f"resistance for 1 % drop: {1e6*0.01*V/J:.2f} uohm cm2")
print(f"(E-mu)/kT for L, H: {(EL-muL)/(KB*TC):.2f}, "
      f"{(EH-muH)/(KB*TC):.2f}")
print(f"absorption relative to dark, L, H: {bleach[0]:.3f}, "
      f"{bleach[1]:.3f}")
print(f"ZnTe:O-like gaps 0.50, 1.75 eV: {100*znte[3]:.2f} %")
print("tests ok")
```

Running it gives:

```
source, cell temperature: 6000, 300 K
kT of source, cell: 0.5170, 0.02585 eV
gaps L, H, total: 0.71, 1.24, 1.95 eV
incident power: 7348.8 W/cm2
L: absorbed 1405.6, emitted 62.3, net 1343.3 A/cm2
H: absorbed 1370.2, emitted 26.9, net 1343.3 A/cm2
C: absorbed 1208.2, emitted 15.9, net 1192.4 A/cm2
mu_L, mu_H: 0.6737, 1.1569 eV
best voltage: 1.8306 V
current density: 2535.6 A/cm2
output power: 4641.8 W/cm2
EFFICIENCY: 63.16 %
efficiency by table search: 63.16 %
V*conductance/current at optimum: 1.00000
budget, transmitted: 7.67 %
budget, emitted: 1.51 %
budget, thermalization: 23.53 %
budget, edge minus mu: 4.12 %
budget, sum with output: 100.000 %
heat to remove: 2031.8 W/cm2
entropy production: 5.351 W/(K cm2)
coarse-grid best: 62.11 % at 0.75, 1.25 eV
best gaps L, H: 0.714, 1.242 eV
efficiency at best gaps: 63.17 %
gaps 0.61, 1.24 eV: 60.34 %
gaps 0.71, 1.34 eV: 60.82 %
single gap 1.95 eV: 29.70 %
best single gap: 40.74 % at 1.11 eV
best series tandem: 55.47 % at 0.77, 1.55 eV
same three bands wired independently: 63.19 %
full concentration: 46239 suns
at 1000 suns: 57.13 %, 1.669 V, 54.4 A/cm2
at 1 sun: 44.99 %, 1.325 V
radiative efficiency 1 %: 55.79 %
cell at 350 K, same gaps: 62.25 %
10 % of H photons taken by L: 60.28 %
series resistance assumed: 5.0 mohm cm2
its drop at full concentration: 12.68 V
its drop at 1000 suns: 0.272 V
resistance for 1 % drop: 7.22 uohm cm2
(E-mu)/kT for L, H: 1.40, 3.21
absorption relative to dark, L, H: 0.605, 0.923
ZnTe:O-like gaps 0.50, 1.75 eV: 43.21 %
tests ok
```
